# Solid Harmonics from Powers of a Null Linear Form

**Q.** The function \(x\) is harmonic and \(x^2\) is not. Why should the \(l\)-th power of a linear function \(\mathbf a\cdot\mathbf r\) ever satisfy Laplace's equation?

**A.** Let \(\mathbf a\) be a constant vector with complex components, \(\mathbf r=(x,y,z)\) real, and \(\mathbf a\cdot\mathbf b=\sum_i a_ib_i\) without complex conjugation. One derivative gives \(\partial_i(\mathbf a\cdot\mathbf r)^l=l\,a_i(\mathbf a\cdot\mathbf r)^{l-1}\). A second derivative, summed over \(i\), gives

\[
\nabla^2(\mathbf a\cdot\mathbf r)^l=l(l-1)\,(\mathbf a\cdot\mathbf a)\,(\mathbf a\cdot\mathbf r)^{l-2}.
\]

For \(l=0,1\) this vanishes for any \(\mathbf a\). For \(l\ge2\) and \(\mathbf a\ne0\), the last factor is not the zero polynomial, so the power is harmonic if and only if \(\mathbf a\cdot\mathbf a=0\). Such a vector is called null. Your example has \(\mathbf a=(1,0,0)\) and \(\mathbf a\cdot\mathbf a=1\).

**Q.** A vector of zero length is zero.

**A.** A real one is. Write \(\mathbf a=\mathbf p+i\mathbf q\) with real \(\mathbf p,\mathbf q\). Then \(\mathbf a\cdot\mathbf a=p^2-q^2+2i\,\mathbf p\cdot\mathbf q\), which vanishes when \(\mathbf p\) and \(\mathbf q\) are perpendicular and equally long. The function \(e^{\mathbf a\cdot\mathbf r}=e^{\mathbf p\cdot\mathbf r}e^{i\mathbf q\cdot\mathbf r}\) then grows along \(\mathbf p\) and oscillates along \(\mathbf q\) at the same rate. The two second derivatives, \(+p^2\) and \(-q^2\) times the function, cancel.

**Q.** The null condition is quadratic. Can it be solved once and for all, without a square root left in the components?

**A.** Factorise it: \((a_x+ia_y)(a_x-ia_y)=-a_z^2\). Two numbers \(u,v\) solve this if

\[
a_x+ia_y=v^2,\qquad a_x-ia_y=-u^2,\qquad a_z=uv,
\]

since the product of the first two is \(-u^2v^2=-a_z^2\). Half the sum and half the difference (divided by \(i\)) give

\[
\mathbf a=\left(\frac{v^2-u^2}{2},\;-\frac{i(u^2+v^2)}{2},\;uv\right).
\]

Every null vector arises in this way. If \(a_x+ia_y\ne0\), choose a root \(v\) and put \(u=a_z/v\); then \(u^2=a_z^2/v^2=-(a_x-ia_y)\), as required. If \(a_x+ia_y=0\), then \(v=0\), the null condition forces \(a_z=0\), and \(u\) is a root of \(-(a_x-ia_y)\). In both cases the remaining freedom is the common sign of \((u,v)\). If \(\mathbf r\) is a length, \(\mathbf a\) is an inverse length and \(u,v\) have unit length\(^{-1/2}\).

**Q.** So far \((u,v)\) is just a pair of numbers. Why call it a spinor, and how does one power yield several harmonic functions?

**A.** The name will be earned when rotations act on it. For the second point, put \(P=x+iy\), \(M=x-iy\) and collect powers of \(u,v\):

\[
\mathbf a\cdot\mathbf r=uvz-\tfrac12u^2P+\tfrac12v^2M .
\]

The trinomial theorem gives

\[
(\mathbf a\cdot\mathbf r)^l=\sum_{p+q+s=l}\frac{l!}{p!\,q!\,s!}\left(-\frac P2\right)^p\left(\frac M2\right)^q z^s\,u^{2p+s}v^{2q+s}.
\]

Since \(s=l-p-q\), the exponents are \(l+m\) and \(l-m\) with \(m=p-q\), an integer from \(-l\) to \(l\). Define polynomials \(S_{lm}(\mathbf r)\) by

\[
(\mathbf a\cdot\mathbf r)^l=l!\sqrt{\frac{4\pi}{2l+1}}\sum_{m=-l}^{l}c_m\,u^{l+m}v^{l-m}S_{lm},\qquad c_m=\frac1{\sqrt{(l+m)!(l-m)!}} .
\]

The Laplacian of the left side vanishes for all \(u,v\). A polynomial in \(u,v\) that vanishes identically has zero coefficients, so each \(S_{lm}\) is harmonic. Comparing the two expansions gives

\[
S_{lm}=\sqrt{\frac{(2l+1)(l+m)!(l-m)!}{4\pi}}\sum_{\substack{p-q=m\\p+q+s=l}}\frac{(-P/2)^p(M/2)^qz^s}{p!\,q!\,s!}.
\]

**Q.** You put the square roots in by hand. What shows that they normalise anything?

**A.** A Gaussian integral settles all the overlaps at once. Take lengths dimensionless for this step. For real \(\mathbf c\), completing the square in each coordinate gives

\[
\int e^{-r^2+\mathbf c\cdot\mathbf r}\,d^3r=\pi^{3/2}e^{\mathbf c\cdot\mathbf c/4}.
\]

Both sides are entire functions of the components of \(\mathbf c\), so this also holds for complex \(\mathbf c\). Let \(\mathbf a,\mathbf b\) be null and \(\mathbf c=\lambda\mathbf a^*+\mu\mathbf b\). The vector \(\mathbf a^*\) is null too, so \(\mathbf c\cdot\mathbf c=2\lambda\mu\,\mathbf a^*\cdot\mathbf b\). Expand both sides in \(\lambda\) and \(\mu\); the Gaussian makes the integrated series absolutely convergent. The coefficient of \(\lambda^l\mu^{l'}\) is

\[
\frac1{l!\,l'!}\int e^{-r^2}(\mathbf a^*\cdot\mathbf r)^l(\mathbf b\cdot\mathbf r)^{l'}d^3r=\delta_{ll'}\,\frac{\pi^{3/2}}{l!}\left(\frac{\mathbf a^*\cdot\mathbf b}{2}\right)^l .
\]

Write \(\mathbf r=r\mathbf n\). The radial factor \(\int_0^\infty r^{l+l'+2}e^{-r^2}dr\) is positive, so the angular integral vanishes for \(l\ne l'\). For \(l=l'\) the factor is \(\tfrac12\Gamma(l+\tfrac32)=\sqrt\pi\,(2l+1)!!/2^{l+2}\). Dividing by it,

\[
\int(\mathbf a^*\cdot\mathbf n)^l(\mathbf b\cdot\mathbf n)^{l'}d\Omega=\delta_{ll'}\frac{4\pi\,l!}{(2l+1)!!}(\mathbf a^*\cdot\mathbf b)^l .
\]

**Q.** That concerns powers. I asked about their coefficients.

**A.** Let \(\mathbf a\) belong to \((u,v)\) and \(\mathbf b\) to \((u',v')\). Conjugation turns the factor \(-i\) in \(a_y\) into \(+i\), and \((i)(-i)=1\), so

\[
\mathbf a^*\cdot\mathbf b=\tfrac14(v^{*2}-u^{*2})(v'^2-u'^2)+\tfrac14(u^{*2}+v^{*2})(u'^2+v'^2)+u^*v^*u'v'.
\]

The mixed terms \(u^{*2}v'^2\) and \(v^{*2}u'^2\) cancel between the first two products, and the others double:

\[
\mathbf a^*\cdot\mathbf b=\tfrac12u^{*2}u'^2+\tfrac12v^{*2}v'^2+u^*v^*u'v'=\tfrac12(u^*u'+v^*v')^2 .
\]

The binomial theorem for the power \(2l\) turns the right side of the angular integral into

\[
\frac{4\pi\,l!\,(2l)!}{2^l(2l+1)!!}\sum_m c_m^2\,(u^*u')^{l+m}(v^*v')^{l-m}.
\]

With \((2l)!=2^l\,l!\,(2l-1)!!\) and \((2l+1)!!=(2l+1)(2l-1)!!\), the prefactor is \(4\pi(l!)^2/(2l+1)\). Inserting the definition of \(S_{lm}\) on the left gives the same prefactor times

\[
\sum_{m,m'}c_mc_{m'}\,u^{*\,l+m}v^{*\,l-m}u'^{\,l+m'}v'^{\,l-m'}\int S_{lm}^*S_{lm'}\,d\Omega .
\]

Equating coefficients, and using the vanishing integral for \(l\ne l'\) in the same way, we obtain on the unit sphere

\[
\int S_{lm}^*S_{l'm'}\,d\Omega=\delta_{ll'}\delta_{mm'} .
\]

**Q.** An orthonormal set can still differ from the spherical harmonics by a phase, or by a mixing of different \(m\).

**A.** Angular momentum excludes the mixing and leaves one common phase for each \(l\), which the value on the \(z\) axis fixes. In units of \(\hbar\), \(L_x=-i(y\partial_z-z\partial_y)\), the others follow cyclically, and \(L_\pm=L_x\pm iL_y\). Acting on the coordinates,

\[
\begin{aligned}
L_+z&=-P,& L_+P&=0,& L_+M&=2z,\\
L_-z&=M,& L_-P&=-2z,& L_-M&=0,\\
L_zz&=0,& L_zP&=P,& L_zM&=-M .
\end{aligned}
\]

For instance, \(L_xz=-iy\) and \(L_yz=ix\), so \(L_+z=-iy-x=-P\). Therefore

\[
\begin{aligned}
L_+(\mathbf a\cdot\mathbf r)&=-uvP+v^2z=v\,\partial_u(\mathbf a\cdot\mathbf r),\\
L_-(\mathbf a\cdot\mathbf r)&=uvM+u^2z=u\,\partial_v(\mathbf a\cdot\mathbf r),\\
L_z(\mathbf a\cdot\mathbf r)&=-\tfrac12u^2P-\tfrac12v^2M=\tfrac12(u\partial_u-v\partial_v)(\mathbf a\cdot\mathbf r).
\end{aligned}
\]

The weights \(\pm\tfrac12\) in the last line are those of spin one half, which justifies the word spinor. All these operators are first-order derivatives, so by the chain rule the same relations hold for \((\mathbf a\cdot\mathbf r)^l\).

Apply the first relation to the expansion in \(S_{lm}\). The coefficient of \(u^{l+m}v^{l-m}\) is \(c_mL_+S_{lm}\) on the left. On the right it comes from the term \(m+1\), whose \(u\)-derivative brings down \(l+m+1\):

\[
c_mL_+S_{lm}=(l+m+1)\,c_{m+1}S_{l,m+1},\qquad \frac{c_{m+1}}{c_m}=\sqrt{\frac{l-m}{l+m+1}} .
\]

Likewise \(c_mL_-S_{lm}=(l-m+1)c_{m-1}S_{l,m-1}\), with \(c_{m-1}/c_m=\sqrt{(l+m)/(l-m+1)}\). The third relation multiplies each term by \(\tfrac12[(l+m)-(l-m)]=m\). In total,

\[
L_zS_{lm}=mS_{lm},\qquad L_\pm S_{lm}=\sqrt{(l\mp m)(l\pm m+1)}\,S_{l,m\pm1}.
\]

These are the relations obeyed by \(Y_{lm}\) in the Condon–Shortley convention. The top state is unique up to a constant: \(L_z\) fixes its form \(e^{il\phi}g(\theta)\), and \(L_+=e^{i\phi}(\partial_\theta+i\cot\theta\,\partial_\phi)\) then requires \(g'=l\cot\theta\,g\), so \(g\propto\sin^l\theta\). Normalisation leaves a phase, and lowering carries the same phase to every \(m\). To fix it, go to the positive \(z\) axis, where \(P=M=0\). The surviving term has \(p=q=0\), \(s=l\), and

\[
S_{l0}=\sqrt{\frac{2l+1}{4\pi}}\;z^l>0,
\]

which is the convention for \(Y_{l0}\). The operators act on angles alone, so the factor \(r^l\) is a spectator, and \(S_{lm}=r^lY_{lm}\).

**Q.** Work out one polynomial that has more than one term. And what about negative \(m\)?

**A.** Take \(l=3\), \(m=1\). The allowed triples \((p,q,s)\) are \((1,0,2)\) and \((2,1,0)\). They contribute \(-Pz^2/4\) and \(P^2M/16\). The square root is \(\sqrt{7\cdot4!\cdot2!/(4\pi)}=\sqrt{84/\pi}\), hence

\[
r^3Y_{31}=\sqrt{\frac{84}{\pi}}\,\frac{P^2M-4Pz^2}{16}=\sqrt{\frac{21}{64\pi}}\,(x+iy)(x^2+y^2-4z^2).
\]

For \(l=2\) the same sum gives

\[
\begin{aligned}
r^2Y_{20}&=\sqrt{\tfrac{5}{16\pi}}\,(2z^2-x^2-y^2),\\
r^2Y_{21}&=-\sqrt{\tfrac{15}{8\pi}}\,(x+iy)z,\\
r^2Y_{22}&=\sqrt{\tfrac{15}{32\pi}}\,(x+iy)^2 .
\end{aligned}
\]

For negative \(m\), exchange \(p\) and \(q\) in the sum. This exchanges the powers of \(P\) and \(M=P^*\), while the sign changes from \((-1)^p\) to \((-1)^q\). Thus \(S_{l,-m}=(-1)^mS_{lm}^*\).

Two limits can be read from the exponents. Near the \(z\) axis, the term with the fewest factors of \(P\) and \(M\) dominates. At fixed \(z\ne0\), \(S_{lm}\) therefore scales as \((x^2+y^2)^{|m|/2}\): it vanishes on the axis for \(m\ne0\) and stays finite for \(m=0\). In the plane \(z=0\) a term survives if \(s=0\), which requires \(l-m=2q\); for odd \(l-m\) the function has a node there.

**Q.** Could there be harmonic polynomials that no combination of null powers reaches?

**A.** Count them. Write a homogeneous polynomial of degree \(l\) as \(f=\sum_kz^kf_k(x,y)/k!\). Laplace's equation becomes \(f_{k+2}=-(\partial_x^2+\partial_y^2)f_k\). Thus \(f_0\) and \(f_1\) can be chosen freely and determine the rest. They have \(l+1\) and \(l\) coefficients, so the space has dimension \(2l+1\). The \(2l+1\) orthonormal functions \(S_{lm}\) fill it.

The powers themselves fill it too. Set \(v=1\): then \((\mathbf a\cdot\mathbf r)^l\) is a polynomial of degree \(2l\) in \(u\), and its values at \(2l+1\) different \(u\) determine its coefficients linearly. Those coefficients are multiples of the \(S_{lm}\).

**Q.** This handles one \(l\) at a time. Where is the single generating function?

**A.** Divide the expansion by \(l!\) and sum over \(l\). The left side is the exponential series, which converges for every argument:

\[
e^{\mathbf a\cdot\mathbf r}=\sum_{l=0}^{\infty}\sum_{m=-l}^{l}\sqrt{\frac{4\pi}{2l+1}}\;\frac{u^{l+m}v^{l-m}}{\sqrt{(l+m)!(l-m)!}}\;r^lY_{lm}(\theta,\phi).
\]

Now choose \(u^2=t\lambda\), \(v^2=t/\lambda\), with the roots taken so that \(uv=t\) and with \(t\) and \(\lambda\) nonzero (at \(t=0\) both sides of the result below equal 1). Then \(u^{l+m}v^{l-m}=(uv)^l(u/v)^m=t^l\lambda^m\), because \(u/v=u^2/(uv)=\lambda\). This is the Herglotz form:

\[
\exp\!\left\{t\left[z-\frac\lambda2(x+iy)+\frac1{2\lambda}(x-iy)\right]\right\}=\sum_{l,m}\sqrt{\frac{4\pi}{2l+1}}\,\frac{t^l\lambda^m\,r^lY_{lm}}{\sqrt{(l+m)!(l-m)!}} .
\]

The power of \(t\) labels \(l\), and that of \(\lambda\) labels \(m\). The spinor form also covers \(v=0\), where the terms with \(m=l\) survive and the exponential is \(e^{-u^2(x+iy)/2}\).

**Q.** What breaks if I insert a plane wave, \(\mathbf a=i\mathbf k\) with real \(\mathbf k\ne0\)?

**A.** In general \(\nabla^2e^{\mathbf a\cdot\mathbf r}=(\mathbf a\cdot\mathbf a)e^{\mathbf a\cdot\mathbf r}\). For the plane wave \(\mathbf a\cdot\mathbf a=-k^2\), so it obeys the Helmholtz equation instead of Laplace's. A convergent sum of terms \(r^lY_{lm}\) is harmonic and cannot represent it; the radial functions have to change.

**Q.** Show me numbers, with a point off all the symmetry planes \(x=0\), \(y=0\), \(z=0\).

**A.** Take \(\mathbf r=(1,2,2)\) nm, so \(r=3\) nm, and \(u=1\), \(v=0.5\) nm\(^{-1/2}\). These are round parameters without a material behind them. Then

\[
\mathbf a=\left(\tfrac{0.25-1}{2},\,-\tfrac{1.25\,i}{2},\,0.5\right)\text{nm}^{-1}=(-0.375,\,-0.625\,i,\,0.5)\ \text{nm}^{-1}.
\]

The squares add up to \(0.140625-0.390625+0.25=0\), and \(\mathbf a\cdot\mathbf r=-0.375-1.25i+1=0.625-1.25i\).

Follow the term \(l=3\), \(m=2\). Here \(P^2z=(1+2i)^2\cdot2=-6+8i\) nm\(^3\), so

\[
r^3Y_{32}=\sqrt{\frac{105}{32\pi}}\,(-6+8i)\ \text{nm}^3=(-6.1319+8.1759\,i)\ \text{nm}^3 .
\]

Its weight is \(\sqrt{4\pi/7}\,u^5v/\sqrt{5!\,1!}=0.061155\) nm\(^{-3}\), and the product is \(-0.3750+0.5000i\). All seven products sum to \(-0.44759+0.08138i\). Directly, \((1-2i)^3=-11+2i\) gives

\[
\frac{(\mathbf a\cdot\mathbf r)^3}{3!}=\frac{0.625^3(-11+2i)}{6}=-0.44759+0.08138\,i .
\]

**Q.** That checks one weighted sum. Errors in the seven harmonics might compensate. Is there a check without the spinor?

**A.** Consider \(N=\sum_m|S_{lm}|^2\). Since \(L_x\) and \(L_y\) are \(i\) times real operators, \(L_+S^*=-(L_-S)^*\). The product rule and the ladder relations give

\[
L_+N=\sum_m\sqrt{(l-m)(l+m+1)}\,S_{lm}^*S_{l,m+1}-\sum_m\sqrt{(l+m)(l-m+1)}\,S_{l,m-1}^*S_{lm}=0,
\]

because shifting \(m\to m+1\) in the second sum reproduces the first. Conjugation gives \(L_-N=0\), and \(L_zN=0\) because the contributions \(m\) and \(-m\) from \(S_{lm}\) and \(S_{lm}^*\) cancel. So \(N\) depends on \(r\) alone. On the \(z\) axis the term \(m=0\) alone survives, and

\[
\sum_m|r^lY_{lm}|^2=\frac{2l+1}{4\pi}\,r^{2l}.
\]

For \(l=3\), \(r=3\) nm, the right side is \(7\cdot729/(4\pi)=406.084\) nm\(^6\). The squared moduli of the seven computed values have the same sum. This checks their overall size but not their phases; the weighted sum is sensitive to phases.

**Q.** How fast does the full series settle at this point?

**A.** The target is \(e^{\mathbf a\cdot\mathbf r}=0.589100-1.772937i\), of modulus \(e^{0.625}\approx1.87\). The absolute error of the partial sum is \(0.52\) through \(l=2\), \(2.2\times10^{-3}\) through \(l=6\), and \(1.3\times10^{-8}\) through \(l=12\). The first is more than a quarter of the modulus, so low orders alone are poor here.

The rate follows from the construction: all terms of one \(l\) add up to \((\mathbf a\cdot\mathbf r)^l/l!\), and \(|\mathbf a\cdot\mathbf r|=0.625\sqrt5\approx1.40\). After \(l=8\) the first omitted contribution has modulus \(1.40^9/9!\approx6\times10^{-5}\), close to the actual error of \(5.9\times10^{-5}\). The remaining values are in the numerical output below.

## Table of computed values

```
Explicit polynomials, P = x+iy, M = x-iy (unit: length^l)
l=1 m=0: sqrt((3/4)/pi) * (z)
l=1 m=1: sqrt((3/8)/pi) * (-P)
l=2 m=0: sqrt((5/16)/pi) * (-M*P + 2*z**2)
l=2 m=1: sqrt((15/8)/pi) * (-P*z)
l=2 m=2: sqrt((15/32)/pi) * (P**2)
l=3 m=0: sqrt((7/16)/pi) * (-3*M*P*z + 2*z**3)
l=3 m=1: sqrt((21/64)/pi) * (M*P**2 - 4*P*z**2)
l=3 m=2: sqrt((105/32)/pi) * (P**2*z)
l=3 m=3: sqrt((35/64)/pi) * (-P**3)
position x, y, z = 1.0 2.0 2.0 nm
distance r = 3.0000 nm
spinor u = 1.0, v = 0.5 nm^(-1/2)
a_x = -0.375000 +0.000000i nm^-1
a_y = 0.000000 -0.625000i nm^-1
a_z = 0.500000 +0.000000i nm^-1
a.a = 0.000000 +0.000000i nm^-2
a.r = 0.625000 -1.250000i (dimensionless)
l = 3: m | r^3 Y_3m in nm^3 | spinor weight in nm^-3 | product
-3 | -4.589462 +0.834448i | 0.000780 | -0.003581 +0.000651i
-2 | -6.131913 -8.175884i | 0.003822 | -0.023438 -0.031250i
-1 | 3.554982 -7.109964i | 0.012087 | 0.042969 -0.085938i
+0 | -5.224469 +0.000000i | 0.027914 | -0.145833 +0.000000i
+1 | -3.554982 -7.109964i | 0.048348 | -0.171875 -0.343750i
+2 | -6.131913 +8.175884i | 0.061155 | -0.375000 +0.500000i
+3 | 4.589462 +0.834448i | 0.049933 | 0.229167 +0.041667i
sum of products = -0.447591 +0.081380i (dimensionless)
(a.r)^3/3! = -0.447591 +0.081380i (dimensionless)
sum over m of |r^3 Y_3m|^2 = 406.083837 nm^6
7 r^6/(4 pi) = 406.083837 nm^6
exp(a.r) = 0.58909973 -1.77293668i (dimensionless)
series to l = 2: 1.03906250 -2.03125000i, error 5.19e-01 (dimensionless)
series to l = 4: 0.54696655 -1.79728190i, error 4.87e-02 (dimensionless)
series to l = 6: 0.58923618 -1.77072472i, error 2.22e-03 (dimensionless)
series to l = 8: 0.58914621 -1.77297357i, error 5.93e-05 (dimensionless)
series to l = 12: 0.58909973 -1.77293667i, error 1.30e-08 (dimensionless)
dimension of harmonic polynomials, l = 0..6: 1 3 5 7 9 11 13
largest orthonormality error, l <= 5: 1.9e-15
```
